Phonon wave packets at interfaces: choosing width, absorber and mode projection

**Definitions and conventions**

An electronic-structure program can supply the force constants of two crystals and their interface. A wave-packet calculation then finds how much of one incident phonon crosses. The user chooses a packet width, a time step, an absorber and a way of reading the outgoing waves. This guide derives what each choice does.

The algebra uses atomic units, so ħ = 1 and a phonon's energy equals its angular frequency ω. Numbers are in eV and angstrom, with times in fs and speeds in m/s. Atomic layers n are parallel to the interface; the left crystal ends at n = 0 and the right one begins at n = 1. The phase q is counted per layer, and v = dω/dq is in layers per unit time. Waves vary as exp(−iΩt). Displacements are complex. With the in-plane phase factor included, their real and imaginary parts are two independent physical motions whose energies add.

The model is an fcc lattice of cubic edge a₀, with nearest-neighbour central springs k and (001) layers a₀/2 apart. The motion has a fixed phase θ per step a₀/2 along the in-plane x axis. Motion along y decouples, leaving u = (u_x, u_z). Both crystals share the lattice and k but differ in mass M. Bonds across the interface have stiffness fk. Forces are harmonic.

**The layer equation**

A spring along the unit vector b exerts the force −k b[b·(u − u′)], where u′ is the neighbour's displacement. Write c = cos θ and s = sin θ.

The four in-layer bonds have squared x projection 1/2 and no z projection. They give 4(k/2)(1 − c) = 2k(1 − c) for x. Of the four bonds to the layer above, two lie in the xz plane and two in the yz plane. Their diagonal terms add to k for x and 2k for z. Their coupling is −k(e^{iθ} + e^{−iθ})/2 = −kc for xx, −k(e^{iθ} − e^{−iθ})/2 = −iks for xz, and −k(1 + c) for zz. Hence

P = k diag(2 − 2c, 0),  A = k diag(1, 2),

U = −k [[c, is], [is, 1 + c]],

M ü_n = −(P + 2A)u_n − U u_{n+1} − U†u_{n−1}.  (1)

At normal incidence s = 0, U is diagonal and this model has no mode conversion. At oblique incidence one layer equation contains both a longitudinal-like branch (LA) and a transverse-like branch (TA).

A Bloch wave u_n = e λⁿ obeys

[U†/λ + P + 2A − Mω² + Uλ] e = 0.  (2)

There are four solutions at each ω, because det U = k²(1 + c) is nonzero for θ ≠ π. If |λ| = 1, then λ = e^{iq} and the wave propagates.

**Energy flux decides direction and weight**

The force of layer n on layer n+1 is −U†u_n, with the diagonal spring energy assigned to the right part. Its power is Re[u̇_{n+1}†(−U†u_n)]. With u̇ = −iωu this becomes

J = ω Im[u_{n+1}†U†u_n].  (3)

To relate J to velocity, put D(q) = P + 2A + Ue^{iq} + U†e^{−iq}, so that De = Mω²e. Differentiating e†De = Mω²e†e at fixed normalization gives e†D′e = 2Mωv|e|². With z = e†U†e e^{−iq}, the left side is i(z* − z) = 2 Im z. Since J = ω Im z,

J = v Mω²|e|².  (4)

The sign of J, not that of q, tells which way a wave travels. Each e is scaled to |J| = 1, so squared amplitudes are energy fluxes.

Fluxes of different modes add without cross terms. For two solutions a and b at the same real ω, multiply b's equation by a_n† and subtract the adjoint equation of a multiplied by b_n. The Hermitian diagonal terms cancel, leaving

a_n†Ub_{n+1} − a_{n+1}†U†b_n = a_{n−1}†Ub_n − a_n†U†b_{n−1}.

This combination is therefore independent of n. For two Bloch waves it also scales as (λ_a*λ_b)ⁿ, so it vanishes for two propagating waves with different λ.

**The plane-wave result to be recovered**

For an incoming mode i, with sums over the two outgoing modes on each side (LA and TA in the example),

u_n = e_iλ_iⁿ + Σ r_j e_jλ_jⁿ  (n ≤ 0),

u_n = Σ t_j e_jλ_jⁿ⁻¹  (n ≥ 1).

The equations of the two interface layers are

U†u_{−1} + [P + (1+f)A − M₀ω²]u₀ + fUu₁ = 0,

fU†u₀ + [P + (1+f)A − M₁ω²]u₁ + Uu₂ = 0.  (5)

They are four equations for four amplitudes. Repeating this for every incoming mode gives the scattering matrix. It is unitary when all modes propagate, because the combination above is also conserved across the soft bond. A closed channel has |λ| ≠ 1 and zero flux by itself. Its decaying solution must stay in the matching, but it cannot be scaled to unit flux.

Normal incidence with equal masses gives a useful limit. One branch is then a chain with spring κ and one bond fκ. Write the transmitted wave as τe^{iqn}. Continue each side's wave one layer across the interface. Comparing the equation of each interface layer with the bulk equation shows that the soft bond's tension equals that of a bulk spring in either continued wave. Hence

(e^{iq} − 1) + r(e^{−iq} − 1) = τ(e^{iq} − 1),

so r = (1 − τ)e^{iq}. The soft bond itself gives τ(e^{iq} − 1) = f(τe^{iq} − 1 − r). Inserting r and dividing by 2e^{iq/2},

τ[i sin(q/2) − f e^{iq/2}] = −f cos(q/2),

|τ|² = 1 / {1 + [(1 − f)/f]² tan²(q/2)}.

For 0 < f < 1, transmission falls from 1 as q → 0 to 0 at q = π. It is one half where tan(q/2) = f/(1 − f), so a weaker bond passes only longer waves. For f → 0 at fixed q, transmission falls as f².

**Launching one branch in one direction**

A clean packet is a sum of true modes,

u_n(t) = Σ_q exp[−σ²(q − q₀)²] e(q) exp[iq(n − n₀) − iΩ(q)t],  (6)

with the eigenvectors given a continuous sign. Here Ω(q) is the frequency at which the wave advances in the calculation: it equals ω(q) in exact time and follows from equation (9) when time is stepped. The squared q amplitude has standard deviation σ_q = 1/(2σ), where σ is the rms length in layers.

The shortcut is a Gaussian envelope with the carrier's polarization e_L(q₀) and velocity −iω₀u. To find its unwanted content, split each q component into forward and backward parts, a± = (u ± iu̇/ω)/2 = (1 ± ω₀/ω)u/2. The energy of a branch is Mω²(|a₊|² + |a₋|²).

For LA, ω ≈ ω₀ + vδ with δ = q − q₀. Thus a₋ ≈ vδu/(2ω₀), and averaging δ² gives

backward energy fraction = v²σ_q²/(4ω₀²).  (7)

For TA, the overlap of e_T(q) with e_L(q₀) is −ηδ to first order, where η = e_T·∂e_L/∂q. Its two directions carry ω_T²η²δ²[(1 + ω₀/ω_T)² + (1 − ω₀/ω_T)²]/4 = η²δ²(ω_T² + ω₀²)/2. Dividing by the main packet's ω₀² gives

TA energy fraction = η²σ_q²(1 + ω_T²/ω₀²)/2.  (8)

Both errors fall as 1/σ². Equation (6) removes the TA part at any width, and the backward part as long as the packet's q spectrum contains only waves with v > 0.

**The time step shifts the frequency**

The central-difference rule replaces ü by (u^{j+1} − 2u^j + u^{j−1})/Δt². For exp(−iΩjΔt) this equals −(4/Δt²)sin²(ΩΔt/2) times u^j. The trajectory therefore obeys the plane-wave equations with

ω = (2/Δt) sin(ΩΔt/2).  (9)

Choose the desired ω, then transform the record at Ω = (2/Δt) arcsin(ωΔt/2). For small ωΔt, Ω is larger than ω by the relative amount (ωΔt)²/24. The undamped rule also needs ω_maxΔt < 2, where ω_max is the highest frequency of the whole structure. An interface bond stiffer than the bulk can raise it above both bulk bands.

**Reading two layers separates the modes**

Record layers m and m+1 on each side of the interface and form û = Σ_j u^j exp(iΩjΔt). Shifting the summation index turns the time-stepping rule into the plane-wave equation at ω. The end terms vanish if the detectors and the region between them are at rest at the start and finish. Then solve

û_m = Σ_s C_s e_sλ_s^m,  û_{m+1} = Σ_s C_s e_sλ_s^{m+1}.  (10)

When LA and TA both propagate, as in the example below, these four scalar equations give both branches in both directions. Just below the TA frequency at q = 0, all four waves are TA instead, because at oblique incidence this branch first falls as q grows from zero. In the example, equations (10) yield the incident and reflected amplitudes on the left, and the transmitted and returned ones on the right.

If the only incoming wave is the launched LA mode, the field at each ω is the plane-wave solution times one number. Packet width changes that number, which cancels from outgoing-to-incident ratios. The packet must still contain the chosen frequency with usable strength.

**What width changes in an energy reading**

Dividing the total transmitted energy by the launched energy gives an average ⟨T⟩ over the packet's energy spectrum. Expanding about the mean frequency ω̄ removes the linear term:

⟨T⟩ ≈ T(ω̄) + ½T″σ_ω²,  σ_ω ≈ vσ_q.  (11)

The mean also differs from the carrier. Energy weights each q by ω² ≈ ω₀²(1 + 2vδ/ω₀), and ω ≈ ω₀ + vδ + ω″δ²/2. Averaging gives, to leading order,

ω̄ − ω₀ ≈ σ_q²(ω″/2 + 2v²/ω₀).  (12)

Both corrections scale as σ_q². The expansion fails if T has a resonance or threshold inside the packet's spectrum.

**Choosing the absorber**

Add a drag force −Mγ_n u̇_n near each outer end. In a travelling wave, kinetic and potential energy are equal, so the total is M|u̇|². The drag removes γM|u̇|² per unit time, hence energy decays at rate γ. A layer is crossed in time 1/v. If γ ≪ ω and γ varies slowly, a wave that enters as mode j and returns from the end wall as mode i has energy fraction

|R_ij|² ≈ |R⁰_ij|² exp[−Σ_n γ_n(1/|v_i| + 1/|v_j|)],  (13)

where R⁰ is the return without drag. The fastest mode sets the required total drag.

Strong drag must not start abruptly. In a continuum string, drag changes q to q′ ≈ q[1 + iγ/(2ω)]. The edge then reflects (q − q′)/(q + q′) ≈ −iγ/(4ω) in amplitude. A ramp such as γ_n ∝ (n/L)³ over L layers avoids this step.

The full return can be found without running a trajectory. Put u_{n+1} = X_n u_n and start with X = 0 at a fixed wall. Equation (1) with drag gives

X_{n−1} = −[P + 2A − Mω² − iγ_nMω_d + UX_n]⁻¹U†,  (14)

where ω_d = sin(ΩΔt)/Δt comes from the central difference for u̇. At the detector, u_{m+1} = X_m u_m fixes the returned amplitudes in terms of the outgoing ones.

Let a be the incident amplitudes, c the outgoing amplitudes on the right and d those returned by the absorber. Then

c = ta + r′d,  (15)

where r′ is the interface reflection for waves from the right. The Fourier transform adds echoes from the whole record coherently, even if they arrive at different times. For unit incident flux in LA and no other mode arriving from the left, |r′d| ≤ |d|, so the error in |c|² is at most 2√(T|d|²) + |d|². It begins with the returned amplitude, not its energy. Subtracting r′d removes it, provided all amplitudes are first moved to the interface layers with powers of λ.

**Worked example**

The heavy crystal has a₀ = 5.65 angstrom, k = 2.10 eV/angstrom² and one mass of 144.6 u per Ga–As pair. The other has mass ratio 0.70, and f = 0.30. An LA packet has θ = 0.50 and q₀ = 1.00. The largest eigenvalue of D gives ω₀ = 0.01234 eV.

Central-difference trajectories, read with equation (10), give these fractions of the incident energy:

- reflected LA: 0.216
- reflected TA: 0.477
- transmitted LA: 0.285
- transmitted TA: 0.022

Solving equations (5) gives the same values. Total transmission is 0.307. The converted share is 0.477 + 0.022 = 0.499, so half the energy leaves in the other branch. Most of that conversion is in reflection; only 0.022/0.307 = 7% of the transmitted energy is TA.

The layer spacing is 2.825 angstrom. A packet of rms length 67.8 angstrom thus spans σ = 24 layers, and σ_q = 1/48 = 0.0208. The normal group velocity is 3295 m/s, which makes v/ω₀ = 0.622 layer. Equation (7) gives (0.622 × 0.0208/2)² = 4.2 × 10⁻⁵ for the shortcut's backward energy. Its TA fraction, found by Fourier projection, is 3.1 × 10⁻⁵. The shortcut would do little harm here.

The energy readings are 0.30709 for this packet and 0.30685 for one half as long, against 0.30716 at the carrier. Their rms energy widths are 0.00016 and 0.00032 eV. Relative to T(ω̄), curvature raises the readings by 0.00008 and 0.00030. They nevertheless lie below the carrier value, because ω̄ is above ω₀ and T falls with frequency. Equations (11) and (12) give 0.30708 and 0.30683. The small remainder arises because the central-difference velocity weights the energy by an extra factor 1 − (ωΔt/2)², which equation (12) leaves out. Both widths are ample for this smooth T.

The time step is 16.9 fs, so ω₀Δt = 0.317 and Ω exceeds ω₀ by 0.4%. Plane-wave transmission at Ω is 0.0022 lower than at ω₀. Labelling the reading by Ω, with the modes in equation (10) still taken at ω₀, would therefore make it too high by 0.0022, much more than the width error. If the modes are also taken at Ω, the error depends on where the detectors sit: for detectors 5 to 24 layers from the interface, T is too high by 0.0004 to 0.0037, and the reflected fractions are off by up to 0.008.

Two 565 angstrom absorbers with the same total drag are compared through equation (14). The cubic ramp returns about 10⁻¹⁵ of the LA energy; the abrupt, uniform drag returns 5.7 × 10⁻⁴. Of this, 5.3 × 10⁻⁴ comes back as TA, so the string estimate (γ/4ω)² = 2.5 × 10⁻⁴ gives only the order of magnitude at oblique incidence. A 56.5 angstrom absorber that was deliberately too weak sends back energy equal to 0.0196 of the incident energy at ω₀. The apparent transmission becomes 0.434, an error of 0.127 or 41% of the true value. The bound is 2√(0.307 × 0.0196) + 0.0196 = 0.175. Subtracting the returned energy leaves 0.415, still wrong; subtracting r′d as an amplitude restores 0.307.

**How far the model reaches**

The heavy side uses rough GaAs-like parameters. Its [001] LA sound speed, a₀√(k/(2M)) = 4729 m/s, is near the real value of roughly 4700 m/s. The match covers long waves only. The model's TA branch rises to 0.0156 eV at the zone boundary, whereas the measured TA branch of GaAs flattens out at about 0.010 eV at X. The reflected TA wave of the example has |q| = 1.90 at 0.0123 eV, so in real GaAs this channel is probably closed at that frequency. The conversion shares belong to the model and should not be read as GaAs values. The interface is far from a good epitaxial one, whose bonds are nearly as stiff as the bulk: f = 0.30 represents weak bonding.

Real GaAs also has motion inside each Ga–As pair. A two-mass chain with the same sound speed and equal springs, at normal incidence and the same q, has a frequency 3.2% higher. In the present model, raising ω by this amount changes T by about −0.016. This measures the sensitivity to frequency; it does not predict T for the two-mass crystal, whose relation between q and ω and whose matching at the interface also differ. Giving the first light layer the average of the two masses changes T by −0.031, about 10% of its value. That estimate omits diffuse scattering from random atomic mixing.

Temperature is a separate reservation. There are six bonds per site, so classical equipartition gives 6(k/2)⟨δ²⟩ = (3/2)k_BT and ⟨δ²⟩ = k_BT/(2k). At 300 K the rms bond-length change is 0.078 angstrom. The model's bond joins neighbouring lattice sites and is 5.65/√2 = 4.00 angstrom long; it is not the shorter Ga–As bond. With a rough chosen anharmonicity of 10 (relative stiffness change per relative length change), stiffness fluctuates by 10 × 0.078/4.00 = 20%. This percentage is proportional to the chosen anharmonicity. It is not a 20% error in T, but it warns that phonon–phonon scattering, which a harmonic calculation omits, may matter at 300 K. Quantum occupation is a smaller matter: this mode's heat capacity is 0.98 of the classical value. The result is one mode's transmission; thermal conductance needs a sum over incident modes.

**Choosing the settings**

1. Launch with equation (6). For a Gaussian tail of relative amplitude ε, keep the packet centre at least 2σ√ln(1/ε) from the detectors. For ε = 10⁻⁶ this is 7.4σ, or about 500 angstrom for the longer packet.
2. Use the frequency-resolved, two-layer reading when branch fractions matter. If total energy is used, halve σ_q and compare; a smooth T should show an error four times smaller.
3. Correct the frequency with equation (9) before reducing Δt for accuracy.
4. Choose the drag for the fastest outgoing mode, ramp it smoothly and inspect the returned amplitude. To keep the first-order error in T from the right absorber below ε_T, require |d|² < ε_T²/(4T). For T = 0.307 and ε_T = 0.001, the returned energy must be below 8 × 10⁻⁷ of the incident energy. Apply the same limit to TA energy returned by the left absorber: it reaches the interface as a second incident mode and adds its own error.
5. Run until the detectors are quiet. Stopping early leaves end terms in the Fourier sum, and equation (10) no longer gives plane-wave amplitudes.
